# Metal removal by periodic abrasion and regrowth of a passive film

During chemical-mechanical planarization of copper, a rough polymer pad carries abrasive particles across a wafer wetted by an oxidizing slurry. A given point on the metal is cut by a particle, left alone for a while, and cut again. The cut removes the passive film and perhaps some metal below it. Between cuts the thinned film lets a large anodic current pass, which decays as the film grows back. Two processes therefore consume metal: oxidation between cuts and abrasion during them. The question is how to add them so that every metal atom is counted once, and what removal rate follows.

## Setting and assumptions

All thicknesses are averages over an area containing many atoms. The film thickness is $h(t)$. Let $\Omega_m$ and $\Omega_f$ be the volumes of metal and of film that contain one mole of metal atoms, and let $F$ be the Faraday constant.

**A1. Current.** $i_a\ge 0$ is the anodic partial current density, which counts the electrons released by oxidation of the metal. It is not the net current. On a wafer at open circuit the reduction of the oxidant takes up all these electrons, so the net current is zero while metal is being lost.

**A2. Products.** A fixed share $\varepsilon$ of the anodic charge, with $0<\varepsilon\le1$, forms film in which the metal has valence $z_f$. The rest sends ions of valence $z_d$ directly into solution. Film that dissolves or breaks off takes its metal along without further charge from the wafer. If its ions are oxidized further, this happens in the slurry.

**A3. Dissolution.** The film dissolves at a constant speed $r>0$.

**A4. Cuts.** Cuts are instantaneous and separated by a time $\tau$. Each has depth $d>0$, measured from the film surface, and takes film first. If the film just before the cut has thickness $h_-<d$, the remaining depth $d-h_-$ is displaced metal. A fraction $\chi$ of it, $0\le\chi\le1$, is carried away; the rest is ploughed aside and stays on the wafer. The metal abraded without having been oxidized is thus

$$m=\chi\max(0,\,d-h_-).$$

**A5. Kinetic law.** At fixed potential the film throttles the current as $i_a=i_b\,e^{-h/\lambda}$, where $i_b$ is the current on bare metal and $\lambda$ a decay length. Part (a) of the theorem does not use this law.

Charge $dQ$ oxidizes $\varepsilon\,dQ/(z_fF)$ moles of metal into film and $(1-\varepsilon)\,dQ/(z_dF)$ moles into ions. The mean valence $\bar z$ is therefore defined by

$$\frac1{\bar z}=\frac{\varepsilon}{z_f}+\frac{1-\varepsilon}{z_d}.$$

Further abbreviations are

$$v=\frac{\Omega_f}{z_fF},\qquad g=\varepsilon v i_b,\qquad y_\infty=\frac gr,\qquad E=e^{-r\tau/\lambda},\qquad D=e^{d/\lambda}.$$

Here $g$ is the speed at which film forms on bare metal. I assume $g>r$, so that $y_\infty>1$; otherwise bare metal does not passivate. For any other current law I likewise assume that film forms on bare metal faster than it dissolves, so that $h$ never becomes negative.

## Theorem

**(a)** For any current law, the recession of the metal in one cycle is

$$R=\frac{\Omega_m}{\bar zF}\int_0^\tau i_a\,dt+m .\tag{1}$$

In a periodic state, with thickness $h_+$ just after each cut and $h_-$ just before the next, this equals

$$R=c\,(h_--h_++r\tau)+m,\qquad c=\frac{\Omega_m}{\Omega_f}\left[1+\frac{(1-\varepsilon)z_f}{\varepsilon z_d}\right],\tag{2}$$

and $R$ is also the amount of metal that leaves the wafer per cycle.

**(b)** Under A5 there is one periodic state, and every initial film tends to it. If

$$y_\infty-(y_\infty-1)E\le D,\tag{3}$$

each cut strips the film, and

$$h_+=0,\qquad h_-=\lambda\ln\left[y_\infty-(y_\infty-1)E\right],\qquad m=\chi(d-h_-).$$

If (3) fails, film remains after each cut, and

$$h_+=\lambda\ln\frac{y_\infty(1-E)}{D-E},\qquad h_-=h_++d,\qquad m=0,\qquad R=c\,(d+r\tau).$$

The removal rate is $R/\tau$ in both regimes.

## Lemma 1: charge and film

*Let the film have thickness $h_s$ at the start of an interval and $h_-$ at its end. For any current law the charge $Q=\int_0^\tau i_a\,dt$ is*

$$Q=\frac{h_--h_s+r\tau}{\varepsilon v}.$$

*Proof.* Film forms at the speed $\varepsilon v i_a$, because $v$ is the film thickness made per unit of film-forming charge density. It dissolves at the speed $r$. Hence

$$\frac{dh}{dt}=\varepsilon v i_a-r .$$

Integration from $0$ to $\tau$ gives $h_--h_s=\varepsilon vQ-r\tau$, and solving for $Q$ gives the claim. ∎

## Proof of part (a)

Between cuts the metal surface recedes because metal is oxidized. By the definition of $\bar z$, a charge $Q$ consumes $Q/(\bar zF)$ moles per area, a thickness $\Omega_mQ/(\bar zF)$. The cut takes a further thickness $m$ of metal that was still metallic. The sum is (1).

In the periodic state $h_s=h_+$. Inserting Lemma 1 into (1) produces the coefficient

$$\frac{\Omega_m}{\bar zF\,\varepsilon v}
=\frac{\Omega_m z_f}{\varepsilon\,\Omega_f}\left(\frac{\varepsilon}{z_f}+\frac{1-\varepsilon}{z_d}\right)
=\frac{\Omega_m}{\Omega_f}\left[1+\frac{(1-\varepsilon)z_f}{\varepsilon z_d}\right]=c ,$$

which proves (2).

For the last claim, count what leaves the wafer in a cycle whose cut leaves a film $h_e$. Expressed as thickness of metal, the departures are

$$L=\frac{\Omega_m}{\Omega_f}(h_--h_e)+\frac{\Omega_m}{\Omega_f}r\tau+\frac{\Omega_m(1-\varepsilon)Q}{z_dF}+m .$$

The terms are film debris, dissolved film, directly dissolved ions and metal debris. Now split the recession (1) by product:

$$R=\frac{\Omega_m\varepsilon Q}{z_fF}+\frac{\Omega_m(1-\varepsilon)Q}{z_dF}+m .$$

Since $\varepsilon Q/(z_fF)=\varepsilon vQ/\Omega_f$, Lemma 1 turns the first term into $(\Omega_m/\Omega_f)(h_--h_s+r\tau)$. Subtraction leaves

$$L-R=\frac{\Omega_m}{\Omega_f}(h_s-h_e).$$

The difference is the metal withdrawn from the stock held in the film. It vanishes when the film returns to its initial thickness, $h_e=h_s$. ∎

**Remark 1: what may be added to the charge.** The film debris does not appear in (1). Its metal was counted when it was oxidized, so the abraded material to be added to the charge term is unoxidized metal alone. Adding the film debris as well would overstate $R$ by $(\Omega_m/\Omega_f)(h_--h_+)$.

## Lemma 2: regrowth

*Under A5, $y=e^{h/\lambda}$ evolves from its value $y_+$ after a cut as*

$$y(t)=y_\infty+(y_+-y_\infty)e^{-rt/\lambda}.$$

*Proof.* With $i_a=i_b/y$ the film equation is $dh/dt=g/y-r$. The chain rule gives

$$\frac{dy}{dt}=\frac y\lambda\frac{dh}{dt}=\frac{g-ry}{\lambda}=-\frac r\lambda\,(y-y_\infty).$$

This is linear in $y$. The deviation $y-y_\infty$ decays exponentially at the rate $r/\lambda$, as stated. ∎

**Remark 2: slow dissolution.** Start from bare metal, $y_+=1$. For $rt\ll\lambda$ we have $1-e^{-rt/\lambda}\approx rt/\lambda$, and $y_\infty r=g$, so as $r\to0$

$$h(t)=\lambda\ln\left(1+\frac{gt}{\lambda}\right),\qquad i_a(t)=\frac{i_b}{1+gt/\lambda}.$$

The current falls to half its bare value in the time $\lambda/g$ and then decays roughly as $1/t$. The charge therefore grows only logarithmically with the interval.

## Lemma 3: the periodic state is unique and attracting

*Proof.* A cut lowers $h$ by $d$ but not below zero. In terms of $y$ it divides by $D$ but does not go below 1. One interval followed by one cut thus maps the value after a cut to

$$f(y_+)=\max\left\{1,\ \frac{y_\infty(1-E)+Ey_+}{D}\right\}.$$

The second entry is linear in $y_+$ with slope $E/D$. Taking the maximum with a constant cannot increase the distance between two values, so

$$|f(a)-f(b)|\le\frac ED\,|a-b| .$$

Because $E<1<D$, the factor is below 1. The map is a contraction on $y_+\ge1$; it has one fixed point, and repeated cycles lead to it from any start. ∎

## Proof of part (b)

The value $y_+=1$ is the fixed point if and only if the second entry of $f(1)$ does not exceed 1:

$$y_\infty(1-E)+E\le D .$$

The left side equals $y_\infty-(y_\infty-1)E$, so this is condition (3). Lemma 2 with $y_+=1$ and $t=\tau$ then gives $h_-$, and A4 gives $m$.

If (3) fails, the fixed point satisfies $Dy_+=y_\infty(1-E)+Ey_+$, hence

$$y_+=\frac{y_\infty(1-E)}{D-E}.$$

This exceeds 1, because the failure of (3) means $y_\infty(1-E)>D-E$. The cut removes the thickness $d$ of film and reaches no metal. Putting $h_--h_+=d$ and $m=0$ into (2) gives $R=c(d+r\tau)$. ∎

**Remark 3: the boundary.** Equality in (3) means $E=(y_\infty-D)/(y_\infty-1)$. If $D<y_\infty$, this occurs at

$$\tau^*=\frac\lambda r\ln\frac{y_\infty-1}{y_\infty-D}.$$

Shorter intervals strip the film and longer ones do not. If $D\ge y_\infty$, the cut is at least as deep as the limiting film $\lambda\ln y_\infty$, and (3) holds for every interval.

## What controls the rate

**Partial removal.** Here $R=c(d+r\tau)$ does not contain $i_b$. If the bare current rises with $d$, $\tau$, $r$ and $\varepsilon$ held fixed, the remaining film thickens until the charge per cycle is again what replaces the lost film. By (2) the same expression holds for any current law that leads to a periodic state with film remaining.

**Stripping.** Here

$$R=c\,(h_-+r\tau)+\chi(d-h_-),\qquad \frac{\partial R}{\partial h_-}=c-\chi ,$$

with $r$, $\tau$, $d$, $\varepsilon$ and $\chi$ fixed. A larger $i_b$ gives a thicker $h_-$. It raises removal if $\chi<c$ and lowers it if $\chi>c$. Each extra unit of film consumes $c$ units of metal by oxidation, but it shields one unit of depth from the cut, which would have carried off $\chi$ units.

**Frequent cuts.** As $\tau\to0$ from bare metal, $h_-\approx(g-r)\tau$. The electrochemical part of the rate tends to

$$\frac{c\,(h_-+r\tau)}{\tau}\to cg=\frac{\Omega_mi_b}{\bar zF},$$

the rate at which bare metal is oxidized. The mechanical part grows as $\chi d/\tau$. This limit lies outside the model: once cuts nearly overlap, they can no longer count as instantaneous, and a fixed $d$ is no longer justified.

**No cuts.** As $\tau\to\infty$, $h_-$ stays bounded and $R/\tau\to cr$. This is the static rate, found in recesses that the pad does not reach.

## Worked example: copper with a cuprous oxide film

The parameters are illustrative values for a peroxide slurry in which copper carries a slowly dissolving cuprous oxide film. They are not measured for a particular slurry, and whether such a film persists depends on pH, complexing agents and inhibitors. Film copper has valence 1 and directly dissolved copper valence 2. I take $\varepsilon=0.8$, $i_b=100$ mA/cm², $\lambda=0.2$ nm, $r=0.2$ nm/s, $d=1.0$ nm and $\chi=0.5$.

The interval follows from the contact geometry. An asperity contact 10 µm wide passes at 1 m/s in 10 µs. If real contact covers 1 % of the area, a point meets an asperity about every 1 ms; the exact figure depends on the shape of the contacts. If cutting tracks cover 1 % of the contact width, it is cut about every 100 ms, and I take $\tau=100$ ms. The gentler contacts are assumed to leave the film intact.

The molar volumes are 7.09 cm³ for metal and 11.92 cm³ for film, a ratio $\Omega_m/\Omega_f=0.595$. Thus

$$c=0.5948\left[1+\frac{0.2\times1}{0.8\times2}\right]=0.669 .$$

With $v=1.236$ nm per mC/cm², the initial growth speed is $g=0.8\times1.236\times100=98.9$ nm/s. This gives $y_\infty=494.3$, $E=0.9048$ and $D=148.4$. The film before the cut is

$$h_-=0.2\ \text{nm}\times\ln(494.3-493.3\times0.9048)=0.774\ \text{nm}.$$

This is less than $d$, so the film is stripped. The charge is

$$Q=\frac{0.774+0.2\times0.1}{0.8\times1.236}=0.803\ \text{mC/cm}^2,$$

a mean current of 8.0 mA/cm², or 8 % of the bare value. The two contributions to the recession are

$$c(h_-+r\tau)=0.669\times0.794=0.531\ \text{nm},\qquad m=0.5\times(1.0-0.774)=0.113\ \text{nm}.$$

Together they make 0.644 nm per cycle, a removal rate of 6.4 nm/s or 387 nm/min.

The count of departures gives 0.460 nm of metal as film debris, 0.012 nm as dissolved film, 0.059 nm as direct ions and 0.113 nm as metal debris, again 0.644 nm. Oxidation accounts for 82 % of the recession, yet 89 % of the metal leaves as solid debris, because most of the oxidized copper is scraped off as film. Adding the film debris to (1), and so counting its metal twice, would give 1.105 nm, which is 71 % too much. Assigning valence 2 to all the charge would reduce the charge term from 0.531 to 0.295 nm.

With all other parameters fixed, the interval changes the result as follows.

| $\tau$ (ms) | $h_-$ (nm) | by charge (nm/min) | metal abraded (nm/min) | total (nm/min) |
|---:|---:|---:|---:|---:|
| 20 | 0.475 | 962 | 787 | 1749 |
| 100 | 0.774 | 319 | 68 | 387 |
| 200 | 0.901 | 189 | 15 | 204 |
| 500 | 1.055 | 88 | 0 | 88 |

The boundary lies at $\tau^*=355$ ms, so the last row belongs to partial removal. The table and $\tau^*$ hold at fixed potential. At open circuit the reduction of the oxidant must match the mean anodic current, so the potential, and with it $i_b$, shifts with $\tau$. If both partial currents change by a factor $\exp(1)$ per 51 mV (twice the thermal voltage) and balance at $\tau=100$ ms, the potential falls by 40 mV at 20 ms, the rate there drops to about 1680 nm/min, and the boundary moves to about 210 ms. Direct abrasion fades faster than the charge term as $\tau$ grows, because the thickening film takes up more of the cut.

Here $\chi=0.5$ is below $c=0.669$, so a larger bare current raises removal as long as each cut strips the film. With $\chi=1$ and everything else unchanged, it would lower it within the same limit. Once film remains after each cut, the bare current has no further influence. The static rate is $cr=0.134$ nm/s, or 8 nm/min. In this model raised areas recede 48 times faster than untouched recesses, provided both have the same chemistry and temperature.

## Comparison with real polishing

Copper polishing removes some hundreds of nanometres per minute, so the example lies in the practical range. This does not confirm the model, since $d$, $\tau$ and $i_b$ were only roughly chosen, and the table shows how strongly $\tau$ alone acts. The decay length is also shorter than one film layer, about 0.27 nm, and the film before a cut is about three layers thick. Its thickness has meaning only as a lateral average, and the error from this graininess has not been sized.

Real cuts are not periodic. Exponentially distributed intervals with the same mean lower the rate by 2.6 %, with a sampling error of about 0.2 percentage points. The sign can be understood from the stripped regime: $h(t)$ is concave when it starts from bare metal, so spreading the intervals lowers the mean film thickness, and $R$ rises with $h_-$ when $c>\chi$. The argument covers intervals below $\tau^*$; about 3 % of the random ones are longer. If the cut depths are exponentially distributed too, the rate falls by 7.3 %, with a sampling error of about 0.3 percentage points. These changes, like the other changes in rate below, are relative to 387 nm/min.

The current law is uncertain as well. Take a high-field growth law $i_a=i_b\exp[B/(h+h_0)-B/h_0]$ with $h_0=\sqrt{B\lambda}$, which has the same bare current and the same initial slope. A half jump distance of 0.2 nm and 0.5 V across the film give $B=3.9$ nm and $h_0=0.88$ nm. The film then reaches 1.43 nm, of which 0.43 nm survives each cut. The process then changes regime, and the rate becomes $c(d+r\tau)/\tau$, or 410 nm/min, 5.9 % higher. The change of regime depends on $B$: at $B=30$ nm the film reaches only 0.95 nm, is still stripped, and the rate is 404 nm/min, while at $B=1$ nm the film outgrows the cuts and no periodic state exists. This law is used only for films that are cut regularly. With $B=3.9$ nm its current levels off for thick films at a value that still outpaces dissolution, so an uncut film would grow without limit and never reach the steady thickness on which the static rate $cr$ rests. Pad heating by 20 K, with an assumed activation energy of 0.5 eV for both $i_b$ and $r$, multiplies them by 3.4 but raises the rate by only 11 %. The film before the cut thickens only from 0.77 to 0.99 nm, and while the charge term gains 0.18 nm per cycle, direct abrasion loses 0.11 nm.

The other effects estimated here are smaller for these numbers. Charge passed during the 10 µs contact is at most 0.13 % of the cycle's charge if the current does not exceed $i_b$. Recharging the double layer, taken as 20 µF/cm² over 0.5 V, would add about 1.2 % to a measured charge without oxidizing metal. The estimated ohmic drop of 0.3 mV changes the current by about 0.6 %. In steady diffusion across a 10 µm slurry gap whose far side stays at full concentration, peroxide is depleted by about 4 mmol/L. If the gap is closed by the pad, the depletion depends on how long the slurry stays in it: about 0.7 mmol/L after 2 ms and 14 mmol/L after 0.3 s. All of these are little compared with the roughly 1 mol/L in a slurry of a few percent peroxide. At peroxide concentrations of this millimolar order, supply could limit the mean current, and the fixed potential assumed in A5 would no longer be justified. The program and its output list these estimates with their inputs.

## Computed results

```
Molar volume per Cu: metal 7.092, Cu2O 11.924 cm3/mol
Bare current 100 mA/cm2, decay length 0.2 nm
Film dissolution 0.2 nm/s, cut depth 1.0 nm, chi 0.5
Film charge share 0.8, valences 1 and 2, mean 1.1111
Speed 1.0 m/s, contact width 10 um
Contact fraction 0.01, track coverage 0.01
Dwell 10 us, asperity interval 1.0 ms
Interval between cuts tau 100 ms
Film depth per charge v 1.2359 nm per mC/cm2
Metal depth per charge, valence 1: 0.7351 nm per mC/cm2
Initial film growth g 98.87 nm/s
y_inf 494.3, limiting film 1.241 nm
E 0.9048, D 148.41
Volume ratio metal/film 0.5948, coefficient c 0.6691
Regime boundary tau* 355.0 ms
Film before cut 0.7740 nm (log law 0.7841 nm)
Charge per cycle 0.8031 mC/cm2, mean 8.031 mA/cm2
Recession by charge 0.5313 nm per cycle
Metal abraded directly 0.1130 nm per cycle
Total recession 0.6443 nm per cycle
Removal rate 6.443 nm/s = 386.6 nm/min
Ledger: film debris 0.4604 nm of metal
Ledger: dissolved film 0.0119 nm of metal
Ledger: direct ions 0.0590 nm of metal
Ledger sum with metal debris 0.6443 nm
Double-counted sum 1.1046 nm, error 71.5 %
Charge term if all valence 2: 0.2952 nm
Bare-metal rate 66.15 nm/s
Static rate 0.1338 nm/s = 8.03 nm/min
Ratio of polished to static rate 48.1
tau ms | h before, after nm | charge, metal, total nm/min
   20 | 0.475 0.000 | 962.2 787.0 1749.2
   50 | 0.644 0.000 | 525.3 213.4 738.8
  100 | 0.774 0.000 | 318.8 67.8 386.6
  200 | 0.901 0.000 | 188.9 14.9 203.7
  500 | 1.055 0.055 | 88.3 0.0 88.3
 1000 | 1.149 0.149 | 48.2 0.0 48.2
Random intervals: 376.3 +- 0.8 nm/min, -2.6 %
Random times, depths: 358.4 +- 1.0 nm/min, -7.3 %
High-field: B 3.892 nm, offset 0.882 nm
High-field film before, after 1.430, 0.430 nm
High-field rate 409.5 nm/min, +5.9 %
Heating 20 K, 0.5 eV: kinetic factor 3.40
Heated rate 428.0 nm/min, +10.7 %
Charge during contact at most 0.125 % of cycle
Double layer (20 uF/cm2, 0.5 V) 1.25 % of charge
Ohmic drop (5 mS/cm, 50 nm track) 0.30 mV
Current change from drop 0.58 % (slope 2kT/e)
Peroxide depletion 4.16 mmol/L over 10 um gap
Dissolved copper build-up 9.08 mmol/L at most
Film layer per Cu 0.271 nm, film is 2.9 layers
```
